# How a dopant layer responds to changes in the cooling ramp

## The question

I take a model semiconductor wafer with a thin buried dopant layer. At time zero the wafer is at the peak temperature $T_m=$ 1300 K, and the dopant profile is a Gaussian with standard deviation $\sigma_0=$ 3 nm. The wafer is held at $T_m$ for $t_h=$ 1 s. It then cools linearly at $r=$ 50 K/s down to $T_f=$ 700 K, where I stop the clock.

The dopant diffusivity is $D=D_0\,e^{-Q/kT}$, with $k$ the Boltzmann constant and $Q$ an energy per atom. I use the assumed values $Q=$ 3.5 eV and $D_0=$ 1 cm²/s, so every number below belongs to this model.

I want the sign and size of the change in the final width $\sigma$ when one thing is altered:

1. the cooling rate is doubled;
2. the peak temperature is raised by 20 K;
3. the activation energy is lowered to an assumed 2.5 eV, with $D(T_m)$ kept the same;
4. the ramp is cut off by a quench from 1150 K;
5. a second spike without a hold is added;
6. the linear ramp is replaced by exponential cooling with the same initial slope.

My premises are that the temperature is uniform across the wafer, that $D$ depends on temperature alone, and that the layer is far enough from the surfaces for the medium to count as infinite.

## From clock time to diffusion area

With $D$ uniform in space, Fick's second law reads

$$\frac{\partial C}{\partial t}=D(t)\,\frac{\partial^2 C}{\partial x^2}.$$

I define the accumulated diffusion area

$$\theta(t)=\int_0^t D(t')\,dt' .$$

Since $\partial C/\partial t=D(t)\,\partial C/\partial\theta$, the factor $D(t)$ cancels and leaves

$$\frac{\partial C}{\partial \theta}=\frac{\partial^2 C}{\partial x^2}.$$

This is the isothermal equation with $Dt$ renamed $\theta$. An isothermal solution therefore carries over when $Dt$ is replaced by $\theta$, provided the boundary conditions carry over too. A fixed surface concentration does. A constant surface flux $J_s$ does not when $D$ varies: it prescribes the gradient $-J_s/D(t)$, which then changes with time.

For the Gaussian layer in an infinite medium the isothermal law $\sigma^2=\sigma_0^2+2Dt$ becomes

$$\sigma^2=\sigma_0^2+2\theta .$$

If a change in the schedule adds $\Delta\theta$, the width changes by

$$\Delta\sigma=\sqrt{\sigma^2+2\Delta\theta}-\sigma .$$

The sign of $\Delta\sigma$ is the sign of $\Delta\theta$. So for each change I need to ask how much $\int D\,dt$ moves.

## What the ramp contributes

On the ramp $dt=-dT/r$, with $r$ counted positive. The ramp's share of $\theta$ is

$$\theta_r=\frac1r\int_{T_f}^{T_m}D(T)\,dT .$$

I express it as an effective time at the peak, $\theta_r=D(T_m)\,t_{\rm eff}$. Three abbreviations help:

$$x_m=\frac{Q}{kT_m},\qquad w=\frac{kT_m^2}{Q}=\frac{T_m}{x_m},\qquad u=\frac{Q}{kT}-x_m .$$

Then $T=T_m/(1+u/x_m)$ and $dT=-w\,du/(1+u/x_m)^2$, while $D(T)=D(T_m)e^{-u}$. The effective time is

$$t_{\rm eff}=\frac{w}{r}\,J,\qquad J=\int_0^{U}\frac{e^{-u}}{(1+u/x_m)^2}\,du,\qquad U=\frac Qk\left(\frac1{T_f}-\frac1{T_m}\right).$$

For $v>0$ I have the two bounds

$$1-2v<\frac{1}{(1+v)^2}<1-2v+3v^2 ,$$

because $(1-2v)(1+v)^2=1-3v^2-2v^3$ and $(1-2v+3v^2)(1+v)^2=1+4v^3+3v^4$. I set $v=u/x_m$ and integrate against $e^{-u}$ from zero to infinity. Stopping at $U$ instead removes less than $e^{-U}$. Hence

$$1-\frac{2}{x_m}-e^{-U}<J<1-\frac{2}{x_m}+\frac{6}{x_m^2}.$$

For large $x_m$ and a ramp long enough that $e^{-U}$ can be dropped, this gives

$$\theta_r= D(T_m)\,\frac{kT_m^2}{Q\,r}\left[1-\frac{2kT_m}{Q}+\dots\right].$$

The length $w$ on the temperature axis has a simple meaning. Near the peak $D$ falls as $e^{-(T_m-T)/w}$, so the ramp counts to leading order as if the wafer had stayed at $T_m$ for the time it needs to cool by $w$.

## The baseline

Here $x_m=$ 31.2, $w=$ 41.6 K and $D(T_m)=$ 2.70 nm²/s. The two-term formula gives $t_{\rm eff}=$ 0.779 s, and numerical integration gives 0.783 s. The ramp itself lasts 12.0 s.

| Contribution | $\theta$ (nm²) |
|---|---|
| hold | 2.70 |
| ramp | 2.12 |

The final width is $\sigma=$ 4.32 nm. In each case below, I first predict $\Delta\theta$ from the two-term formula or from a scaling argument, and then integrate $D$ over the altered schedule.

## Change 1: double the cooling rate

**Reasoning.** The wafer passes through every temperature interval in half the time. Neither $w$ nor $J$ contains $r$, so $t_{\rm eff}$ is halved, whatever the value of $x_m$. The hold is untouched. The layer must come out narrower, with

$$\Delta\theta=-\tfrac12\theta_r .$$

With the two-term $\theta_r$ I predict $\Delta\sigma=$ −0.251 nm.

**Calculation.** The integrated ramp gives $\Delta\sigma=$ −0.252 nm.

Doubling the rate again would remove half of what is left of the ramp's share. The returns diminish: as $r\to\infty$ the width tends to $\sqrt{\sigma_0^2+2D(T_m)t_h}=$ 3.79 nm, which is set by the initial layer and the hold.

## Change 2: raise the peak temperature

**Reasoning.** I keep $t_h$, $r$ and $T_f$, and raise $T_m$ by $\Delta T=$ 20 K. Both contributions grow, so the layer becomes wider. For the hold,

$$\frac{d\ln D(T_m)}{dT_m}=\frac{Q}{kT_m^2}=\frac1w .$$

For the ramp, the old ramp is contained in the new one, and the addition is a slice at the hot end. Differentiating the integral with respect to its upper limit gives $d\theta_r/dT_m=D(T_m)/r$, and therefore

$$\frac{d\ln\theta_r}{dT_m}=\frac{1}{r\,t_{\rm eff}}=\frac{1}{wJ}.$$

Since $J<1$, the ramp's share responds more strongly than the hold's. As an estimate I apply the common factor $e^{\Delta T/w}=$ 1.62 to both. This predicts $\Delta\sigma=$ 0.639 nm.

**Calculation.** The hold's share grows by a factor 1.61 and the ramp's share by 1.65. My common factor lies between them, so its two errors have opposite signs. The result is $\Delta\sigma=$ 0.650 nm.

## Change 3: lower the activation energy at fixed $D(T_m)$

**Reasoning.** Now I imagine a second model dopant with $Q'=$ 2.5 eV and a prefactor chosen so that $D(T_m)$ is unchanged. In a plot of $\ln D$ against $1/T$, the line pivots about the peak temperature. The hold cannot tell the two dopants apart. The ramp can, because with the smaller $Q'$ the diffusivity is higher at every temperature below $T_m$. The layer comes out wider.

For the size, $w\propto1/Q$ suggests that $t_{\rm eff}$ grows by $Q/Q'=$ 1.40. The bracket pulls this back a little: a smaller $Q'$ means a smaller $x_m$, hence a smaller $1-2/x_m$. The two-term formula puts the growth factor at 1.36 and predicts $\Delta\sigma=$ 0.173 nm.

**Calculation.** Integration gives a growth factor of 1.37 and $\Delta\sigma=$ 0.177 nm.

The condition of fixed $D(T_m)$ decides the answer here. Had I kept $D_0$ instead, $D(T_m)$ would have risen by the factor $e^{(Q-Q')/kT_m}=$ 7500, and the hold's share with it.

## Change 4: cut the ramp off early

**Reasoning.** The wafer cools at $r$ as before, but at $T_q=$ 1150 K it is quenched, and I take the quench to be so quick that it adds nothing to $\theta$. This removes 9.00 s of the ramp's 12.0 s. Less diffusion time means a narrower layer, but what counts is the diffusivity during the time removed.

The missing part is itself a linear ramp, one that starts at $T_q$. The same formula applies with $T_q$ in place of $T_m$:

$$\Delta\theta\approx-D(T_q)\,\frac{kT_q^2}{Q\,r}\left[1-\frac{2kT_q}{Q}\right].$$

Its ratio to the whole ramp's share is, to leading order, $D(T_q)T_q^2/[D(T_m)T_m^2]=$ 0.0133. I predict $\Delta\sigma=$ −0.00653 nm.

**Calculation.** Integration from $T_f$ to $T_q$ gives a lost fraction of 0.0134 and $\Delta\sigma=$ −0.00656 nm.

Most of the ramp's duration has gone, and the width has hardly moved compared with Change 1. The rate matters near the top of the ramp, within a few $w$ of $T_m$.

## Change 5: add a second spike

**Reasoning.** After the wafer has reached $T_f$, I heat it at the same rate $r$ back to $T_m$ and let it cool again at once, with no second hold. Diffusion continues, so the layer widens.

On the heating leg $dt=+dT/r$ and the limits run from $T_f$ to $T_m$. The integral is the same as for cooling:

$$\int D\,dt=\frac1r\int_{T_f}^{T_m}D\,dT=\theta_r .$$

A ramp that ends at $T_m$ therefore contributes as much as one that starts there. The spike adds $\Delta\theta=2\theta_r$. Its place in the schedule has no effect on the final profile, because $\theta$ is a sum over all stages. With the two-term $\theta_r$ I predict $\Delta\sigma=$ 0.884 nm.

**Calculation.** Integration gives $\Delta\sigma=$ 0.889 nm.

The spike is worth $2t_{\rm eff}=$ 1.57 s at the peak temperature. That exceeds the 1 s of the original hold, although the wafer spends no finite time at $T_m$ during the spike.

## Change 6: exponential instead of linear cooling

**Reasoning.** Let the wafer relax towards surroundings at $T_a=$ 300 K,

$$T(t)=T_a+(T_m-T_a)\,e^{-t/\tau},\qquad \tau=\frac{T_m-T_a}{r},$$

with $t$ counted from the end of the hold. The choice of $\tau$ makes the initial slope equal to $r$. I again stop the clock at $T_f$.

The cooling rate at temperature $T$ is now $r\,(T-T_a)/(T_m-T_a)$, which falls below $r$ as soon as cooling begins. Each temperature interval takes longer than on the linear ramp, so the layer widens.

To find the size, I write the lengthening factor for small $T_m-T$ as

$$\frac{T_m-T_a}{T-T_a}\approx1+\frac{T_m-T}{T_m-T_a}.$$

The weight of each temperature in $\theta_r$ is $e^{-(T_m-T)/w}$ to leading order, and the mean of $T_m-T$ under this weight is $w$. The effective time therefore grows by the relative amount

$$\frac{\Delta t_{\rm eff}}{t_{\rm eff}}\approx\frac{w}{T_m-T_a}=\text{ }$$ 0.0416.

I predict $\Delta\sigma=$ 0.0202 nm.

**Calculation.** Integrating $D(T(t))$ over time gives a relative growth of 0.0400 and $\Delta\sigma=$ 0.0195 nm.

The time needed to reach $T_f$ rises from 12.0 s to 18.3 s. Nearly all of this extra time falls where $D$ is small, which is why the width responds so weakly.

## The six answers together

| Change | Predicted $\Delta\sigma$ (nm) | Calculated $\Delta\sigma$ (nm) |
|---|---|---|
| 1. cooling rate doubled | −0.251 | −0.252 |
| 2. peak temperature raised | 0.639 | 0.650 |
| 3. lower $Q$, same $D(T_m)$ | 0.173 | 0.177 |
| 4. quench from $T_q$ | −0.00653 | −0.00656 |
| 5. second spike | 0.884 | 0.889 |
| 6. exponential cooling | 0.0202 | 0.0195 |

All six signs agree, and each predicted size is within 5 percent of the calculated one.

The sizes of $\Delta\sigma$ stand in the same order as those of $\Delta\theta$, the change in $\int D\,dt$. The second spike and the higher peak add diffusion at the hot end, and they head the list. Doubling the rate halves the time spent there. The quench acts several $w$ below the peak and comes last.

For this model, then, the question to ask of an altered schedule is how much it changes $\int D\,dt$. For large $x_m$, a long linear ramp from the peak contributes about $D(T_m)$ times the effective time $kT_m^2/(Qr)$, corrected by $1-2kT_m/Q$, and the width follows from $\sigma^2=\sigma_0^2+2\theta$.